Large-bias current and voltage offset of a normal-metal double junction

**Result**

A small normal-metal island is connected to lead 1 by a tunnel junction (C1, R1), to lead 2 by another (C2, R2), and to a gate by a capacitance Cg. Let CΣ = C1 + C2 + Cg and let e > 0 be the elementary charge. At large bias V > 0 the current approaches

I = (V − e/CΣ)/(R1 + R2).   (1)

The difference between I(R1 + R2) and V − e/CΣ tends to zero for every gate charge and every fixed ratio R1/R2. The ratio does affect how much bias is needed. For V < 0 the two leads exchange roles and the offset changes sign.

The model assumes sequential tunnelling, with R1 and R2 well above R_K = h/e² ≈ 25.8 kΩ, a continuous island spectrum, bias-independent resistances, and leads of negligible impedance. The last assumption also limits V from above, as shown at the end.

**Energy released by one tunnelling event**

Let the electrode potentials be U1 = −V/2, U2 = +V/2 and Ug, so that electrons flow from lead 1 to lead 2. With n extra electrons the island charge is q = −en. Writing S = C1U1 + C2U2 + CgUg, the island potential is

φ = (S + q)/CΣ.

The forward drops are V1 = φ − U1 and V2 = U2 − φ, with V1 + V2 = V. The stored energy is

½ Σ Ci(Ui − φ)² = constant − φS + ½CΣφ² = constant + (q² − S²)/(2CΣ).

When an electron enters from lead 1, q becomes q − e, and the stored energy rises by −eq/CΣ + e²/(2CΣ). The potential φ falls by e/CΣ, so each electrode charge Ci(Ui − φ) rises by eCi/CΣ. The sources supply these charges, and source 1 also replaces the lost electron by delivering −e. Their work is eS/CΣ − eU1. The energy released is the work minus the rise in stored energy:

e(S + q)/CΣ − eU1 − e²/(2CΣ) = eV1 − e²/(2CΣ).

The reverse event starting from n releases minus the forward value taken at n − 1, where V1 is larger by e/CΣ. This gives −eV1 − e²/(2CΣ). The same steps for junction 2 give ±eV2 − e²/(2CΣ). The gate enters only through φ and CΣ. Any further electrode at fixed potential, including stray capacitance to ground, adds to CΣ in the same way.

Define the reduced quantities

uj = CΣVj/e,  v = CΣV/e,  rj = Rj/(R1 + R2),  θ = kTCΣ/e².

Then u1 + u2 = v, and each added electron lowers u1 by 1 and raises u2 by 1. In units of e²/CΣ the energy gains are uj − ½ forward and −uj − ½ backward.

**Tunnelling rates**

For constant densities of states and matrix elements, the golden rule gives a rate G(x)/(e²R) for energy gain x, where

G(x) = ∫ f(E)[1 − f(E + x)] dE

and f is the Fermi function. For equal temperatures, f(E + x)[1 − f(E)] = exp(−x/kT) f(E)[1 − f(E + x)]. Subtracting the two products therefore gives

f(E) − f(E + x) = [1 − exp(−x/kT)] f(E)[1 − f(E + x)].

The left side integrates to x, so

G(x) = x/[1 − exp(−x/kT)],  G(x) − G(−x) = x.   (2)

The second relation fixes the prefactor: a junction held at voltage V0 carries V0/R. It also holds for unequal temperatures. Replacing E by −E and using f(−E) = 1 − f(E) turns G(x) − G(−x) into ∫[f_lead(E) − f_island(E + x)]dE = x.

Let g be G in units of e²/CΣ, and let h(x) = g(−x), which is x/[exp(x/θ) − 1] at a common temperature. By (2), g(x) = x + h(x). The net forward current of junction j in state n is then

(e/(RjCΣ))[g(uj − ½) − g(−uj − ½)] = (e/(RjCΣ))[uj − ½ + Δ(uj)],

Δ(u) = h(u − ½) − h(u + ½).   (3)

Differentiating the integral gives g′(x) = ∫ f(E)[−f′(E + x)]dE. This lies between 0 and 1, because −f′ integrates to 1 and 0 < f < 1. Hence −1 < h′ < 0, and 0 < Δ < 1 at T > 0. Also Δ(u) ≤ h(u − ½), which vanishes at large u.

**Sum rule for the current**

In the stationary state the mean occupation is constant, so both junctions carry the same mean current I:

I RjCΣ/e = ⟨uj⟩ − ½ + ⟨Δ(uj)⟩,  j = 1, 2.

Adding the two equations removes the unknown division of the bias, because ⟨u1⟩ + ⟨u2⟩ = v:

I(R1 + R2) = V − e/CΣ + (e/CΣ)⟨Δ(u1) + Δ(u2)⟩.   (4)

This identity holds at any bias within the model. Each junction contributes half of the offset, since the voltage driving a tunnelling event is the average of the drops before and after it. Gate charge and resistance ratio appear only in the last term.

**Why the last term vanishes**

The occupation fluctuates, so it must be shown that small drops become improbable. Put m = r1v − u1, so that u1 = r1v − m and u2 = r2v + m. An electron entering raises m by 1. Let D be the total entry rate minus the total exit rate, and S_t their sum. Stationarity of ⟨m²⟩ requires

⟨2mD + S_t⟩ = 0.

Let κ = 1/R1 + 1/R2. Since r1/R1 = r2/R2, equation (3) gives

CΣD = −κm + b,  b = (Δ1 − ½)/R1 − (Δ2 − ½)/R2,  |b| ≤ κ/2.

Next, g(x) ≤ max(x, 0) + θ, because h(x) ≤ h(0) = θ for x ≥ 0 and g(x) ≤ g(0) = θ for x ≤ 0. At most one of uj − ½ and −uj − ½ is positive, so the forward and backward rates of junction j add to at most (|uj| + 2θ)/(RjCΣ). With |uj| ≤ rjv + |m|,

CΣ⟨S_t⟩ ≤ 2v/(R1 + R2) + κ⟨|m|⟩ + 2κθ.

Insert both results into the stationarity condition, divide by 2κ, and use 1/[κ(R1 + R2)] = r1r2:

⟨m²⟩ ≤ ⟨|m|⟩ + r1r2v + θ.

Since |m| ≤ (1 + m²)/2,

⟨m²⟩ ≤ 1 + 2r1r2v + 2θ.   (5)

The mean-square spread grows at most linearly in v, while the square of each drop grows as v². The probability that u1 < r1v/2 is at most 4⟨m²⟩/(r1v)², which tends to zero. In the remaining states Δ(u1) ≤ h(r1v/2 − ½), which also tends to zero. The same holds for junction 2, and (1) follows at any fixed temperature.

The order of limits matters. If T rises at fixed V, typical values of |uj| grow no faster than √θ by (5). Then h(x) ≈ θ − x/2, each Δ tends to ½, and (4) becomes I = V/(R1 + R2): the offset disappears.

**Zero temperature: explicit remainder**

At T = 0, g(x) = max(x, 0). The occupied states run from a bottom state, where −½ < u2 ≤ ½, to a top state, where −½ < u1 ≤ ½. At the top no further electron can enter; at the bottom none can leave. States outside this range relax into it. Define

x = ½ − u1(top),  y = ½ − u2(bottom),  0 ≤ x, y < 1.

Label the states k = 0…N from the bottom. At the bottom u1 = ½ − x + N and u2 = ½ − y, and their sum is v, so

N = v − 1 + x + y.

From (3), Δ = 0 for u ≥ ½ and Δ = ½ − u for |u| < ½. Only the end states contribute, and (4) becomes

I(R1 + R2) = V − e/CΣ + (e/CΣ)(x p_N + y p_0).   (6)

For N = 0 the single state has x + y = 1 − v, and (6) gives I = 0, the Coulomb blockade.

For N ≥ 1 the entry rate from k is (N − k − x)/(R1CΣ), and the exit rate from k + 1 is (k + 1 − y)/(R2CΣ). Equal flow in both directions gives

p_{k+1}/p_k = R2(N − k − x)/[R1(k + 1 − y)].   (7)

Read downwards from the top, this is

p_{N−i}/p_{N−i+1} = R1(N − i + 1 − y)/[R2(i − x)] ≥ (R1/R2)(N − i)/i.

Multiplying over i = 1…m gives p_{N−m}/p_N ≥ (R1/R2)^m × binomial(N − 1, m). Summing over m = 0…N − 1 gives 1/p_N ≥ (1 + R1/R2)^(N−1), so p_N ≤ r2^(N−1). Likewise p_0 ≤ r1^(N−1). Since N − 1 ≥ v − 2,

0 ≤ I(R1 + R2) − (V − e/CΣ) ≤ (e/CΣ)[r1^(v−2) + r2^(v−2)].   (8)

For N = 0 the bound also holds, because v ≤ 1 makes its right side exceed e/CΣ. If one resistance is ρ ≫ 1 times the other, the larger rj is about 1 − 1/ρ, and the guaranteed decay needs a bias of several times ρe/CΣ. Below that, an end state can stay well occupied and the offset can depend on gate and bias.

**Worked example**

Take C1 = 0.25 fF, C2 = 0.20 fF, Cg = 0.05 fF, R1 = 100 kΩ and R2 = 200 kΩ. Then CΣ = 0.50 fF and e/CΣ = 0.3204 mV.

At T = 0, V = 1.2 mV and CgUg = 0.3e, the reduced bias is v = 1.2/0.3204 = 3.745. The drops at n = 0 are u1 = 1.985 and u2 = 1.760. Steps of one give the top state n = 2, with u1 = −0.0148, and the bottom state n = −2, with u2 = −0.2403. Hence x = 0.5148, y = 0.7403 and N = 3.745 − 1 + 1.255 = 4. Normalizing (7) gives, for n = −2 to 2,

p = 0.0032, 0.0854, 0.3368, 0.4428, 0.1318.

The remainder is 0.5148 × 0.1318 + 0.7403 × 0.0032 = 0.070 in units of e/CΣ, or 0.0225 mV. The current is

I = (1.2 − 0.3204 + 0.0225) mV/300 kΩ = 3.007 nA,

against 2.932 nA from (1).

At T = 0.1 K the stationary rate equations were solved as a linear system for 41 evenly spaced gate charges from 0 to e. The offset V − I(R1 + R2) ranged over:

- V = 0.5 mV: 0.2355 to 0.2759 mV
- V = 1 mV: 0.2855 to 0.3140 mV
- V = 2 mV: 0.3137 to 0.3193 mV
- V = 4 mV: 0.3200 to 0.3204 mV

The resistance ratio was then changed with R1 + R2 = 300 kΩ, the capacitances and T held fixed, using 21 gate charges. At 4 mV the offset is 0.3204 mV for R2/R1 = 1, but ranges from 0.2940 to 0.3154 mV for R2/R1 = 10. At 40 mV both ratios give 0.3204 mV at all sampled gate charges.

Requiring each term in (8) to be at most 0.005 guarantees a remainder below 1% of e/CΣ at T = 0. This needs 3.1, 4.8 and 18.5 mV for ratios 1, 2 and 10. These biases are sufficient, not necessary.

**Use for a real device**

The parameters are rough typical values for an aluminium/aluminium-oxide single-electron transistor, with its electrodes kept normal by a magnetic field. The estimates below use the 100 kΩ/200 kΩ device at 4 mV unless stated otherwise.

The largest sized correction comes from the leads. Let each tunnelling event drive a lead impedance Z in series with C = C1C2/(C1 + C2), neglecting Cg. An event in junction j sends a charge κje, with κj = C/Cj, through the leads with relaxation time ZC. The energy dissipated per angular frequency is Zκj²e²/{π[1 + (ωZC)²]}. Division by ħω gives the emission probability for weak coupling at T = 0. An emission of energy ε is possible only if the event supplies it. Neglecting e²/(2CΣ) against eVj in this estimate, emissions with ε > eVj are missing and the relative conductance falls by

(Zκj²/R_K) ln[1 + (ħ/(eVjZC))²].

With a rough Z = 100 Ω, ħ/(eZC) = 59 mV. Integrating the dip up to rjV, which approximates the mean drops, adds 0.036 mV to the offset, 11% of e/CΣ. Keeping e²/(2CΣ), the upper limits become rj(V − e/CΣ), the mean energy gains divided by e, and the result is 0.034 mV; averaging over the charge fluctuations in the T = 0 rate equations gives 0.033 mV, 10% of e/CΣ. Integrating to infinite voltage adds eκj²/(2C) per junction. With Cg neglected in the ideal offset too, which is then e/(C1 + C2) = 0.356 mV, the total becomes e/(2C1) + e/(2C2) = 0.721 mV. Equation (1) therefore describes biases large enough for (8) but very small against ħ/(eZC): here 4 mV is only 7% of that voltage, yet the correction is already 10 to 11%. The 40 mV values above illustrate the ideal model, not this device with such leads.

Heating matters less at 4 mV, though not at every bias: near 1 mV it can outweigh the lead correction. If half the dissipated power IV stays in the island, it receives 24.5 pW. For a volume of 1.0 × 0.1 × 0.03 µm³ and a rough electron-phonon constant of 3 × 10⁸ W/(m³K⁵), setting this power equal to constant × volume × (T_island⁵ − T⁵) gives 1.94 K. With leads at 0.1 K the rate equations then give an offset of 0.3178 mV, about 0.8% below e/CΣ. At 8 mV the island reaches 2.58 K, yet the offset is 0.3203 mV, because the drops have grown faster than the temperature.

Higher-order tunnelling has the expansion parameter R_K(1/R1 + 1/R2)/(4π²) ≈ 0.01; this indicates its order of magnitude, not a computed shift. For a rectangular barrier of 2 eV and 1 nm (rough values), a numerical semiclassical tunnelling integral gives I/V growing by a fraction of about 0.55(V/volt)², which lowers the offset by 11 to 12 nV. The exact transmission through the same barrier between free-electron electrodes with a Fermi energy of 5 to 11.7 eV gives 0.42 to 0.44 and 8 to 9 nV. This barrier serves only to show the size of the effect: with the free-electron mass and a relative permittivity of 9, a 0.25 fF junction of this thickness would have about 13 MΩ in the semiclassical approximation and 4 to 6 MΩ with the exact transmission. A resistance of 100 kΩ needs a width near 0.67 nm semiclassically, or 0.72 to 0.75 nm with the exact transmission, where the fraction falls to between 0.19 and 0.24(V/volt)². Real oxide barriers are generally asymmetric, which adds a term linear in V to I/V. With barrier heights of 1.5 and 2.5 eV at the two faces, the semiclassical integral for 1 nm gives a change of 0.3 to 0.6 µV and the exact transmission 0.1 to 0.2 µV, with size and sign depending on how the two junctions are oriented; this is still negligible here. The mean drops give a field of at most 0.027 MV/cm across 1 nm. Fluctuations of the island charge and a thinner barrier raise it, but it stays below 0.1 MV/cm, far below a rough breakdown scale of 10 MV/cm.

When CΣ is extracted from a measured current, the error in R1 + R2 also counts. At 4 mV, I(R1 + R2) is 3.68 mV, so a 1% error in the summed resistance shifts the inferred offset by 0.037 mV, as much as the lead correction.
